Concentric-Cell Stresses in a Dense Array of Through-Silicon Vias

A copper via of diameter 10 µm in an array of 20 µm pitch shares its thermal misfit with a limited amount of silicon. The concentric-cell model describes this sharing by one number, the area fraction of the via. Two derivations follow, one from displacements and one from stresses and energy.

1. Model, conventions and result

Each via is a cylinder of radius a, bonded to a coaxial tube of silicon with outer radius b. The area fraction is

f = a²/b², with 0 < f < 1.

For a square array of pitch p and via diameter d = 2a, the tube is chosen so that the circular cell has the area of the square one:

πb² = p², so b = p/√π and f = πd²/(4p²).

Both regions are linear elastic and isotropic, with the same Young's modulus E and Poisson ratio ν, where −1 < ν < 1/2. Strains are small. The outer surface r = b carries no traction. The cross-section lies away from the ends, in the sense that the axial strain is the same at every point of it and the shear stresses vanish. The net axial force on the cell is zero.

Tension is positive. The stack is free of stress at temperature T₀ and is brought to T. With expansion coefficients α_v of the via and α_s of silicon, both constant over the interval, the misfit strain is

e = (α_v − α_s)(T − T₀).

All strains and displacements are measured relative to silicon that has expanded freely by α_s(T − T₀). This uniform strain fits together without stress, so removing it changes no stress. What remains is a free strain h(r), equal in all three directions:

h = e for r < a, and h = 0 for a < r < b.

With the abbreviation

S = E e/(1 − ν),

the result is as follows.

Via, at every r < a:
σ_r = σ_θ = −(1 − f)S/2
σ_z = −(1 − f)S

Silicon, a < r < b:
σ_r = (S/2)(f − a²/r²)
σ_θ = (S/2)(f + a²/r²)
σ_z = f S

At the silicon side of the interface, r = a, this gives

σ_r = −(1 − f)S/2, σ_θ = (1 + f)S/2, σ_z = f S.

2. First derivation: displacements and matching

Let u(r) be the radial displacement and c the uniform axial strain. The total strains are

ε_r = u′, ε_θ = u/r, ε_z = c.

The elastic strain is the total strain minus h. With the Lamé constants

μ = E/[2(1 + ν)], λ = Eν/[(1 + ν)(1 − 2ν)],

Hooke's law reads

σ_r = λ(u′ + u/r + c) + 2μu′ − (3λ + 2μ)h
σ_θ = λ(u′ + u/r + c) + 2μu/r − (3λ + 2μ)h
σ_z = λ(u′ + u/r + c) + 2μc − (3λ + 2μ)h.

Radial equilibrium requires

σ_r′ + (σ_r − σ_θ)/r = 0.

Inside each region h and c are constant. The derivative of σ_r is therefore λ(u′ + u/r)′ + 2μu″. The second term of the equilibrium equation is 2μ(u′ − u/r)/r, which equals 2μ(u/r)′. The sum is

(λ + 2μ)(u′ + u/r)′ = 0.

Hence u′ + u/r is constant in each region, and integration gives a term proportional to r and a term proportional to 1/r. The displacement is finite on the axis, so

u = A r for r < a
u = B r + C/r for a < r < b.

Put k = C/a². The stresses become, in the via,

σ_r = σ_θ = 2(λ + μ)A + λc − (3λ + 2μ)e
σ_z = 2λA + (λ + 2μ)c − (3λ + 2μ)e,

and in silicon,

σ_r = 2(λ + μ)B + λc − 2μk a²/r²
σ_θ = 2(λ + μ)B + λc + 2μk a²/r²
σ_z = 2λB + (λ + 2μ)c.

Four conditions determine A, B, k and c.

(i) The displacement is continuous at r = a:
A − B = k.

(ii) The radial stress is continuous at r = a. The terms λc cancel because the two regions have the same constants:
2(λ + μ)(A − B) + 2μk = (3λ + 2μ)e.

(iii) The outer surface is free:
2(λ + μ)B + λc = 2μk f.

(iv) The axial stresses have zero area average:
f σ_z(via) + (1 − f) σ_z(silicon) = 0.

Insert (i) into (ii):

2(λ + 2μ)k = (3λ + 2μ)e.

From the definitions of the Lamé constants,

3λ + 2μ = 2μ(1 + ν)/(1 − 2ν)
λ + 2μ = 2μ(1 − ν)/(1 − 2ν),

so that

k = (1 + ν)e/[2(1 − ν)] and 2μk = E e/[2(1 − ν)] = S/2.

The amplitude of the 1/r displacement thus depends on neither f nor c. Condition (iii) now gives 2(λ + μ)B + λc = f S/2. Substitution into the silicon stresses yields

σ_r = (S/2)(f − a²/r²), σ_θ = (S/2)(f + a²/r²).

The via has uniform in-plane stress, equal by continuity to σ_r at r = a:

σ_r = σ_θ = −(1 − f)S/2.

For the axial stress, write (iv) in terms of the constants and replace A by B + k:

2λB + 2λf k + (λ + 2μ)c = f(3λ + 2μ)e.

The right side is 2f(λ + 2μ)k by the equation for k. Therefore

2λB + (λ + 2μ)c = 2f(λ + 2μ)k − 2λf k = 4μf k = f S.

The left side is the axial stress in silicon. It follows that

σ_z(silicon) = f S,
σ_z(via) = −[(1 − f)/f] f S = −(1 − f)S.

This completes the first derivation. The axial strain follows from Hooke's law in silicon. There σ_r + σ_θ = f S, so

c = [f S − νf S]/E = f e.

3. Second derivation: minimum complementary energy

This route takes the stresses as unknowns and solves no differential equation for the displacement.

The principle for the cell

Call a set of bounded stresses admissible if it satisfies

σ_θ = (rσ_r)′, rσ_r continuous, σ_r(b) = 0, and ∫₀ᵇ σ_z r dr = 0.

The first relation is radial equilibrium. Since σ_r is bounded, rσ_r vanishes at r = 0. Per unit length, define

Π = 2π ∫₀ᵇ [w + h(σ_r + σ_θ + σ_z)] r dr,

where w is the elastic energy density

w = (1/2E)[σ_r² + σ_θ² + σ_z² − 2ν(σ_rσ_θ + σ_rσ_z + σ_θσ_z)].

Let σ be an admissible stress whose total strains derive from a continuous u(r) and a constant c. Let σ + δ be any other admissible stress. The difference δ obeys the same homogeneous conditions. Because w is quadratic,

Π(σ + δ) − Π(σ) = 2π ∫₀ᵇ [δ_r u′ + δ_θ u/r + δ_z c] r dr + 2π ∫₀ᵇ w(δ) r dr.

In the first integral, δ_θ = (rδ_r)′ turns the in-plane part into the derivative of rδ_r u. This product vanishes at both limits. The axial part is c times a vanishing force. The first integral is therefore zero. The second is positive unless δ = 0, because w is positive definite for −1 < ν < 1/2. The true stress is the unique minimiser of Π.

Reduction to an algebraic problem

Introduce the in-plane sum and the axial stress,

t = σ_r + σ_θ, g = σ_z.

Equilibrium gives

r t = rσ_r + r(rσ_r)′ = (r²σ_r)′.

Integrating from the axis,

σ_r = (1/r²) ∫₀ʳ t(s) s ds.

The condition σ_r(b) = 0 is thus the same as ∫₀ᵇ t r dr = 0. Every bounded t with this property gives an admissible in-plane stress, and every admissible in-plane stress has such a t.

The product of the in-plane stresses integrates to zero:

∫₀ᵇ σ_rσ_θ r dr = ∫₀ᵇ (rσ_r)(rσ_r)′ dr = [(rσ_r)²/2]₀ᵇ = 0.

Since σ_r² + σ_θ² = t² − 2σ_rσ_θ, the product enters w with the constant factor −(1 + ν)/E and drops out of Π. What remains is

Π = 2π ∫₀ᵇ {(1/2E)[t² + g² − 2νt g] + h(t + g)} r dr,

with the two constraints

∫₀ᵇ t r dr = 0, ∫₀ᵇ g r dr = 0.

No derivative of t or g is left, so the minimisation proceeds point by point.

Solution

With one constant multiplier for each constraint, the stationary conditions are

(t − νg)/E + h = m₁
(g − νt)/E + h = m₂.

The quadratic form t² + g² − 2νt g is positive definite for |ν| < 1, and the constraints are linear. The stationary point is therefore the minimum.

Average both equations over the cell area. The averages of t and g vanish, and the average of h is f e. Hence m₁ = m₂ = f e. Subtracting the equations gives (1 + ν)(t − g) = 0, so t = g. Either equation then gives

t = g = −E(h − f e)/(1 − ν).

Inserting the two values of h:

t = σ_z = −(1 − f)S in the via
t = σ_z = f S in silicon.

The axial stresses are found. For the radial stress in the via, the integral of t gives σ_r = t/2 = −(1 − f)S/2, and σ_θ = t − σ_r has the same value. In silicon,

σ_r = (S/r²)[−(1 − f)a²/2 + f(r² − a²)/2] = (S/2)(f − a²/r²),

and

σ_θ = t − σ_r = (S/2)(f + a²/r²).

At r = a the hoop stress is (1 + f)S/2. All components agree with the first derivation.

The displacement exists

The minimum principle refers to a stress with compatible strains. That the minimiser has this property can be shown directly. Replace σ_θ by t − σ_r in Hooke's law and use the first stationary condition:

ε_θ = (t − νg)/E + h − (1 + ν)σ_r/E = f e − (1 + ν)σ_r/E.

In the same way,

ε_r = f e − (1 + ν)σ_θ/E.

Define u = rε_θ = f e r − (1 + ν)rσ_r/E. It is continuous because rσ_r is. Its derivative is f e − (1 + ν)σ_θ/E, which is ε_r. The second stationary condition states that the total axial strain is f e everywhere. The strains are therefore compatible.

At the free surface σ_r = 0, so u(b)/b = f e. Relative to free silicon, the cell expands by f e both laterally and axially.

4. What each route assumes

Both routes use small strains, linear isotropic elasticity, axial symmetry, a perfect bond, uniform axial strain, a free outer surface and zero net axial force. Both use common values of E and ν. The circular cell with a free edge is a premise of the model; neither route derives it from the square array.

The displacement route assumes in addition that the free strain is constant inside each region. This makes the equation for u homogeneous there and leaves four constants. The bond enters as two explicit conditions, continuity of u and of σ_r. Equal constants enter in condition (ii), where the axial strain cancels and k becomes independent of f. If the two regions had different constants, the same four conditions could be written with separate λ and μ, but this cancellation would no longer follow.

The energy route assumes bounded stresses and a positive definite elastic energy. Traction continuity is built into the admissible stresses, while displacement continuity emerges from the minimum. Equal constants enter when the product σ_rσ_θ is removed, since its factor (1 + ν)/E must be the same at every radius. They enter again when the stationary conditions are averaged. The route does not need h to be constant in each region. For any bounded radial profile h(r) with area average h̄, the same steps give

σ_z = σ_r + σ_θ = −E(h − h̄)/(1 − ν).

5. Consequences for a dense array

The in-plane stress difference in silicon is

σ_θ − σ_r = S a²/r².

It does not contain f. At fixed via radius and misfit, a closer pitch leaves this difference unchanged at a given r inside the cell. It adds the equal in-plane stress f S/2 and the axial stress f S.

In the via, every stress component is multiplied by 1 − f relative to the isolated limit f → 0. At the silicon side of the interface the hoop stress is multiplied by 1 + f. Closer packing thus relieves the via and raises the magnitude of the hoop stress beside it.

The stored elastic energy follows from the argument for the minimum principle. With δ replaced by σ itself, the integral of stress times total strain vanishes. The elastic energy per unit length is therefore

W = −(1/2)πa² e(σ_r + σ_θ + σ_z) = πa²(1 − f)E e²/(1 − ν),

where the stresses are those of the via. Divided by the cell area πb², the mean energy density is f(1 − f)E e²/(1 − ν). At fixed e it is largest at f = 1/2, which for the square array means p = d√(π/2).

6. The array in numbers

For d = 10 µm and p = 20 µm, the equal-area cell has b = 11.3 µm and f = 0.196.

The shared elastic constants are assigned from copper. The compiled room-temperature values listed by D. N. Blaschke are C₁₁ = 168.3 GPa, C₁₂ = 121.2 GPa and C₄₄ = 75.7 GPa. The Voigt average, which gives randomly oriented grains a common strain, defines the bulk modulus κ and shear modulus μ:

κ = (C₁₁ + 2C₁₂)/3, μ = (C₁₁ − C₁₂ + 3C₄₄)/5.

From these,

E = 9κμ/(3κ + μ) = 145 GPa
ν = (3κ − 2μ)/[2(3κ + μ)] = 0.323.

Giving the silicon region these same constants is an assumption of the model. The expansion coefficient of copper is 16.5 ppm/K at 293 K, a compiled value listed by Kaye and Laby Online (NPL). That of the silicon region is an assumed 3 ppm/K. Both are held constant during cooling from a stress-free temperature of 393 K to 293 K.

The misfit strain is e = −0.135 %, and S = −290 MPa. The model stresses are:

Via:
σ_r = σ_θ = 116 MPa
σ_z = 233 MPa

Silicon at the interface:
σ_r = 116 MPa
σ_θ = −173 MPa
σ_z = −56.9 MPa

Silicon at the cell edge:
σ_r = 0
σ_θ = σ_z = −56.9 MPa

Cooling makes e negative because the via has the larger expansion coefficient. The via is then in tension in all directions, and the adjoining silicon is in radial tension and hoop compression. In the isolated limit with the same e, the via would carry σ_r = 145 MPa and σ_z = 290 MPa, and the hoop stress at the interface would be −145 MPa.